# Why shallow slopes remove the nucleation barrier for SiGe islands

A strained SiGe film that is thick enough can start islands without a nucleation barrier if its surface can tilt continuously away from (001) and its surface energy is smooth there. A tilt $s$ then costs energy proportional to $s^2$, and the elastic energy it releases is also proportional to $s^2$. On a sufficiently wide base the release wins from the first infinitesimal tilt. If the surface may have only slope zero or one steeper facet slope $s_f$, the island must begin with a small area of finished facet. The cost is proportional to that area $A$, while the release is at most proportional to $A^{3/2}$. A small facet therefore raises the energy whenever its excess energy is positive.

## The energy of a gentle relief

Let $h(x,y)$ be the height of a localized island above a wide flat film. Film and substrate are elastically isotropic with equal moduli, slopes are small, and the film has equal biaxial misfit strain $\varepsilon$. Matter comes from the surrounding film, without supersaturation. The unrelaxed strain energy is then unchanged by the transfer, and what matters is the relaxation that relief permits.

Take first a ridge pattern $h=a\cos qx$. The film stress is $\sigma_0=Y\varepsilon/(1-\nu)$, with Young's modulus $Y$ and Poisson ratio $\nu$. The surface normal is approximately $(-h_x,1)$, so a traction-free surface needs an additional shear stress

$$\sigma_{xz}=\sigma_0h_x\equiv f .$$

The flat interface below adds no force, because the misfit stress has no component acting across it.

The response of the solid $z<0$ follows from the stress function $\phi=Bz\,e^{qz}\sin(qx+\alpha)$, where $\sigma_{xx}=\phi_{zz}$, $\sigma_{zz}=\phi_{xx}$ and $\sigma_{xz}=-\phi_{xz}$. At $z=0$,

$$\sigma_{zz}=0,\qquad \sigma_{xz}=-Bq\cos(qx+\alpha),\qquad \sigma_{xx}=2Bq\sin(qx+\alpha).$$

In plane strain the surface strain is $u_x'=(1-\nu^2)\sigma_{xx}/Y$. Integration gives

$$u_x=-\frac{2(1-\nu^2)B}{Y}\cos(qx+\alpha)=\frac{2(1-\nu^2)}{Yq}\,f .$$

The elastic energy contains a term $-\int fu_x$ and a positive quadratic term, which at equilibrium equals half the magnitude of the first. The net change is $-\tfrac12\int fu_x$. Since $\langle f^2\rangle=\sigma_0^2q^2\langle h^2\rangle$, the energy per area is

$$-\frac{(1-\nu^2)\sigma_0^2}{Y}\,q\langle h^2\rangle=-Kq\langle h^2\rangle,\qquad K=Y\varepsilon^2\frac{1+\nu}{1-\nu}.$$

For a general shape the force is $\sigma_0\nabla h$, which is parallel to $\mathbf q$ in each Fourier component. Components with different $\mathbf q$ do not mix at this order, so

$$E=\int[\psi(\nabla h)-\psi(0)]\,d^2r-KQ,\qquad Q=\int\frac{d^2q}{(2\pi)^2}\,q|h_q|^2 .$$

Here $\psi$ is surface energy per projected area. Edge energies are neglected.

For a square pyramid of base $L$ and slope $s$, write $h=sL\,g(\mathbf r/L)$. Then $h_q=sL^3\hat g(L\mathbf q)$, and changing variables to $L\mathbf q$ gives $Q=\kappa s^2L^3$. Numerical evaluation gives $\kappa=0.165$, both in Fourier space and from a real-space sum. The integral also has the closed form $\kappa=\frac{2}{3\pi}(\sqrt2-1)\left[1+\ln(1+\sqrt2)\right]=0.16537$.

## One final island, two ways to reach it

To isolate the effect of the allowed slopes, give every orientation the same surface energy $\gamma$ per actual area. Then $\psi=\gamma\sqrt{1+s^2}$, and

$$E(L,s)=\gamma\left(\sqrt{1+s^2}-1\right)L^2-\kappa Ks^2L^3 .$$

**Slopes available continuously.** Hold $L$ fixed and let the pyramid steepen:

$$\frac{\partial E}{\partial s}=sL^2\left(\frac{\gamma}{\sqrt{1+s^2}}-2\kappa KL\right)\le sL^2(\gamma-2\kappa KL).$$

This is negative for every $s>0$ when

$$L>L_c=\frac{\gamma}{2\kappa K}.$$

The energy falls from the start. A wide base is not itself a costly nucleus, because at $s=0$ it is simply flat film.

At small given volume the best base also stays wide. The volume is $V=\tfrac13L^2(sL/2)=sL^3/6$, so $s=6V/L^3$ and, to order $s^2$,

$$E=36V^2\left(\frac{\gamma}{2L^4}-\frac{\kappa K}{L^3}\right).$$

Setting the derivative with respect to $L$ to zero gives $2\gamma/L^5=3\kappa K/L^4$, hence $L=2\gamma/(3\kappa K)=4L_c/3$. There $\gamma/(2L)=\tfrac34\kappa K$, and

$$E=-\frac{9\kappa K}{L^3}V^2 .$$

This is negative for any small volume. Within this family the favoured first stage is steepening at constant base, not enlargement of a compact nucleus.

**One slope available.** Now hold $s=s_f$ and let $L$ grow. Define the facet's excess per projected area as

$$\Gamma=\gamma_f\sqrt{1+s_f^2}-\gamma_0,$$

where $\gamma_f$ and $\gamma_0$ are the surface energies of facet and (001). Then $E=\Gamma L^2-\kappa Ks_f^2L^3$. The condition $2\Gamma L=3\kappa Ks_f^2L^2$ places the maximum at

$$L^*=\frac{2\Gamma}{3\kappa Ks_f^2}.$$

At this size the elastic term is two thirds of the surface term, leaving

$$E^*=\frac{\Gamma L^{*2}}{3}=\frac{4\Gamma^3}{27\kappa^2K^2s_f^4}.$$

## Why another faceted shape cannot avoid the barrier

An island might instead start as a thin, wide mesa. To cover this and other shapes, let $A$ be the projected area of all tilted surface, and let each facet face either the $x$ or the $y$ direction, as the four {105} facets do when the axes are chosen along $\langle100\rangle$.

The Cauchy–Schwarz inequality, applied to $|h_q|$ and $q|h_q|$, gives

$$Q\le\left(\int h^2d^2r\right)^{1/2}\left(\int|\nabla h|^2d^2r\right)^{1/2},\qquad \int|\nabla h|^2d^2r=s_f^2A .$$

Because $h$ vanishes far away on both sides, $|h|\le\tfrac12\int|h_x|dx$ and likewise $|h|\le\tfrac12\int|h_y|dy$. Multiply these two bounds and integrate. If $A_x$ and $A_y$ are the areas facing the two directions,

$$\int h^2d^2r\le\frac14(s_fA_x)(s_fA_y)\le\frac{s_f^2A^2}{16},$$

since $A_x+A_y=A$ implies $A_xA_y\le A^2/4$. Therefore

$$Q\le\frac{s_f^2A^{3/2}}4,\qquad E\ge\Gamma A-\frac{Ks_f^2A^{3/2}}4 .$$

The right side is greatest at $A^{1/2}=8\Gamma/(3Ks_f^2)$, where it equals $\Gamma A/3$. It becomes negative only at larger $A$. A path along which $A$ changes continuously from zero to a state of negative energy must pass this point, so

$$E_{\rm barrier}\ge\frac{64\,\Gamma^3}{27K^2s_f^4}\qquad(\Gamma>0).$$

This is a lower bound, not the barrier itself.

## Numbers for a SiGe-like film

Take $Y=120$ GPa, $\nu=0.27$, $\varepsilon=0.017$, $\gamma=1$ J/m² $=6.242$ eV/nm² and $s_f=0.2$. These give $K=0.3766$ eV/nm³ and

$$\Gamma=6.242(\sqrt{1.04}-1)=0.1236\ \text{eV/nm}^2 .$$

The critical base is $L_c=6.242/(2\times0.1653\times0.3766)=50.1$ nm. In this isotropic small-slope model, a pyramid with a 60 nm base and slope 0.2 has energy $445-538\approx-93$ eV relative to the flat film, whichever route produced it.

With the base held at 60 nm, slopes of 0.05, 0.10 and 0.20 have energies of $-5.5$, $-22.4$ and $-92.7$ eV. With the slope held at 0.2, bases of 10, 30 and 50 nm have energies of $+9.9$, $+44.0$ and $-2.2$ eV. These figures use the grid value $\kappa=0.1653$; with the closed-form $\kappa$ the values $-5.5$, $-92.7$ and $-2.2$ eV become $-5.6$, $-93.1$ and $-2.4$ eV. The second route peaks at $L^*=33.1$ nm with a barrier of 45 eV, or $600\,kT$ at 873 K.

Flat tops lower this barrier somewhat. The best flat-topped pyramids, with top width 0.46 of the base, give 40.5 eV. The general bound is 19.7 eV, so the lowest barrier in the model lies between these two values. Raising a mesa at a fixed 60 nm base is worse, with a peak of 53 eV. A wide base alone is therefore no remedy; the intermediate slopes are needed.

## How smooth the surface must be

Steps of height $d$ and free energy $\beta_{\rm st}$ per length have density $s/d$. They add a cusp $\beta|s|$ to $\psi$, with $\beta=\beta_{\rm st}/d$. For small pyramid slopes,

$$E=\beta L^2s-Ds^2,\qquad D=\kappa KL^3-\frac{\gamma L^2}{2}=\frac{\gamma L^2}{2}\left(\frac L{L_c}-1\right).$$

For $L>L_c$ the maximum is at $s=\beta L^2/(2D)$ and has height

$$\frac{\beta^2L^4}{4D}=\frac{\beta^2L^2}{2\gamma(L/L_c-1)} .$$

Minimizing over $L$ gives $2(L/L_c-1)=L/L_c$, so $L=2L_c$. The lowest pass among pyramids is

$$E_{\rm cusp}=\frac{2\beta^2L_c^2}{\gamma},\qquad s=\frac\beta\gamma .$$

It vanishes continuously as the step free energy goes to zero. Availability of shallow orientations is thus not sufficient by itself: they must also cost little energy at first order in slope.

A barrier of $kT$ corresponds to $\beta=0.0097$ eV/nm², or 1.35 meV/nm for steps 0.14 nm high. At that pass the slope is 0.00155 and the base 100 nm, so the pyramid height is only 0.08 nm, less than one step. The height must be read as a coarse-grained average, and the step energy as an order-of-magnitude scale. A surface with well-defined steps of appreciable free energy needs a discrete-step calculation.

## How thick the film must be

A wetting energy $W(h)$ that is convex in film thickness opposes roughening. After subtracting the linear cost of drawing matter from a film of thickness $h_0$, its contribution is

$$\int[W(h_0+h)-W(h_0)-W'(h_0)h]\,d^2r\ge0 .$$

It cannot lower the facet bound. For small ripples on a smooth surface, the total energy per area is

$$\langle h^2\rangle\left(\frac{\gamma q^2}{2}-Kq+\frac{W''}{2}\right).$$

The bracket is smallest at $q=K/\gamma$, where it equals $(W''-K^2/\gamma)/2$. Barrierless growth of ripples therefore requires $W''<K^2/\gamma$. If $W=W_0e^{-h/\delta}$, the threshold thickness is

$$h_c=\delta\ln\frac{W_0\gamma}{\delta^2K^2}.$$

With $W_0=0.3$ J/m² and $\delta=0.3$ nm this is 2.05 nm. At a film thickness of 3 nm, wetting adds 1.8 eV to the final island, and the fixed-base route at 60 nm still runs downhill.

## The model beside real SiGe

The parameters roughly represent, in an isotropic approximation, a film with about 40% Ge on Si(001), and the facet slope is that of {105}. Shallow mounds preceding {105} pyramids are known in this system, which fits the smooth route if the step free energy is very small under growth conditions. At 10 meV/nm the cusp formula already gives a barrier of about 4 eV, or 55 $kT$ at 873 K, so the observation alone does not establish the mechanism.

The least secure assumption is equal surface energy for facet and (001), since reconstruction and strain change both. Lowering the facet energy by 1% reduces the pyramid barrier from 45 to 5.2 eV, because $\Gamma$ is a small difference that enters cubed. A reduction of 1.94% makes $\Gamma=0$, and the barrier argument ends. The 45 eV is therefore not a prediction for real {105} islands. Strain matters strongly too: at fixed $\Gamma$ and moduli, doubling $\varepsilon$ divides the barrier by 16.

Elastic corrections change the barrier less than a 1% change in facet energy does, but they matter for the 60 nm example, whose energy gain is a small difference between large terms. Finite-element relief of a ridge pattern, with a mean film thickness of 0.05 wavelength, is 0.995 of the formula at maximum slope 0.05 and 0.968 at 0.20. Making the substrate 1.1 times stiffer changes the first value to 0.960. For this ridge the steeper slope weakens the relief by about 3% and the stiffer substrate by about 4%. An isolated pyramid loses more, because its correction begins at first order in slope, a term that cancels by symmetry in the cosine ridge. At slope 0.20 and equal moduli the pyramid's relief is about 9% below the small-slope formula. This raises the fixed-slope pyramid barrier by about 20% and roughly halves the 93 eV gain of the 60 nm island. The critical base $L_c$ for the start of the descent is unchanged by this finite-slope correction, since it vanishes with the slope. A stiffer substrate does shift $L_c$: for a 3 nm film and a stiffness ratio of 1.1 it rises to about 52 nm. With the finite-slope correction included and equal moduli, an uninterrupted descent to slope 0.20 needs a base of 56 to 58 nm, the lower value coming from the first-order term alone.

Elastic anisotropy has a larger effect. Interpolated cubic constants for 40% Ge ($C_{11}=151$, $C_{12}=58$, $C_{44}=74$ GPa) lower the effective $K$ of the pyramid to 0.309 eV/nm³, 18% below the isotropic value. In the small-slope formula $L_c$ then rises from 50 to 61 nm and the fixed-slope pyramid barrier from 45 to 67 eV. The 60 nm island no longer gains energy, while an 80 nm base still runs downhill to slope 0.20. The contrast between the two routes survives, but the sizes quoted for the isotropic film should not be applied directly to real SiGe.

Coherence is a stronger restriction at later stages. Per unit length, a 60° misfit dislocation with Burgers vector $b$ in a film of thickness $h$ costs about $\frac{Yb^2(1-\nu/4)}{8\pi(1-\nu^2)}\left[\ln\frac hb+1\right]$. Its Burgers vector has a component $b/2$ that relaxes the misfit, so it releases $\sigma_0(b/2)h$ with $\sigma_0=Y\varepsilon/(1-\nu)$. Equating the two gives the planar-film estimate

$$h=\frac{b(1-\nu/4)}{4\pi(1+\nu)\varepsilon}\left[\ln\frac hb+1\right],$$

or 4.5 nm for $b=0.38$ nm. The 3 nm film lies below this, but a 6 nm high island on top of it does not. The energies of the larger islands therefore describe coherent states that dislocations may relax. Intermixing is also left out. The numerical output follows.

## Values computed for the example and the checks

```
Young's modulus = 120 GPa, Poisson ratio = 0.27
misfit strain = 0.017, facet slope = 0.20
surface energy = 1.00 J/m2 = 6.242 eV/nm2
temperature = 873 K, kT = 0.0752 eV
elastic constant K = 0.3766 eV/nm3
facet excess Gamma = 0.1236 eV/nm2
finite-element relief / formula, slope 0.05 = 0.9949
cutoff wavelength = 52.1 nm (finite elements 52.3 nm)
kappa, Fourier = 0.1653; real space = 0.1651
largest Q/A^1.5 in random clusters = 0.1424 (bound 0.25)
critical base L_c, free slope = 50.1 nm
best base at 100 nm3 = 66.9 nm, slope = 0.00201
energy of that small island = -0.0187 eV
free slope, base 60 nm, slope 0.02: E = -0.88 eV
free slope, base 60 nm, slope 0.05: E = -5.54 eV
free slope, base 60 nm, slope 0.10: E = -22.36 eV
free slope, base 60 nm, slope 0.15: E = -51.08 eV
free slope, base 60 nm, slope 0.20: E = -92.71 eV
fixed slope, base 10 nm: E = 9.87 eV
fixed slope, base 20 nm: E = 29.53 eV
fixed slope, base 30 nm: E = 44.03 eV
fixed slope, base 40 nm: E = 38.45 eV
fixed slope, base 50 nm: E = -2.15 eV
fixed slope, base 60 nm: E = -92.71 eV
fixed-slope pyramid: peak at base 33.1 nm
fixed-slope pyramid barrier = 45.15 eV = 600 kT
best flat-top width / base = 0.46, Q/A^1.5 = 0.1745
lowest flat-topped barrier = 40.50 eV (landscape 40.50 eV)
lower bound for any fixed-facet shape = 19.73 eV = 262 kT
flat-topped route at base 60 nm: peak = 53.3 eV
free-slope landscape: lowest pass = 2.6e-09 eV (search resolution)
cusp giving a barrier of kT: beta = 0.00966 eV/nm2
step height = 0.14 nm, matching step energy = 1.35 meV/nm
slope at that pass = 0.00155, base = 100.3 nm
relief / formula at ridge slope 0.20 = 0.9681
substrate stiffer by factor 1.1: relief / formula = 0.9596
wetting energy = 0.30 J/m2, range = 0.30 nm
wetting threshold thickness = 2.05 nm, film = 3.0 nm
wetting cost of final island = 1.76 eV
facet energy 1% lower: pyramid barrier = 5.15 eV
facet energy reduction for Gamma = 0: 1.94 %
final island height = 6.0 nm, volume = 7200 nm3
Burgers vector = 0.38 nm, dislocation onset thickness = 4.5 nm
```
